# Half the activation energy: etch per cycle under parabolic fluorination

## What a misread slope costs

An oxide is etched in cycles. A fluorinating gas turns its surface into fluoride, a second gas removes the fluoride, and the etch per cycle (EPC) is measured at several temperatures. An Arrhenius plot gives a slope of 0.30 eV. Suppose that this value is taken as the activation energy of the fluorination constant. Between 520 K and 600 K the constant would then be expected to rise by a factor of 2.44. If fluorination is parabolic and removal complete, it really rises by 5.96. Someone who wants the same EPC at 520 K as at 600 K would lengthen the exposure 2.44 times, where 5.96 times is needed.

The slope is not the barrier for diffusion either. In the example below that barrier is 0.90 eV, three times the measured slope. To connect these energies, one has to follow the thickness through a cycle.

## The simplest case

Let $x$ be the fluoride thickness at the end of an exposure of duration $t$. Assume for now that

- each exposure starts on bare oxide;
- growth is parabolic, $x^2=k_pt$;
- $k_p=k_0e^{-\beta E_p}$ with $\beta=1/(k_BT)$ and constant $k_0$;
- removal takes all the fluoride and stops at the oxide;
- exposure time and gas pressure are the same at every temperature.

The EPC counts oxide, whereas $x$ counts fluoride. For alumina,

$$\mathrm{Al_2O_3+6\,HF\rightarrow 2\,AlF_3+3\,H_2O}.$$

One formula unit of oxide becomes two of fluoride. On a flat surface of fixed area, thicknesses are in the ratio of volumes, so the fluoride thickness per thickness of oxide consumed is

$$R=\frac{2M_F/\rho_F}{M_O/\rho_O},$$

where $M$ is molar mass, $\rho$ is density, and the subscripts $F$ and $O$ mean fluoride and oxide. With rough film densities of 2.9 and 3.0 g/cm³,

$$R=\frac{2(83.98)/2.9}{101.96/3.0}=1.704.$$

Complete removal therefore gives

$$\mathrm{EPC}=\frac{x}{R}=\frac{\sqrt{k_pt}}{R}.$$

The apparent activation energy is defined as the negative slope of $\ln\mathrm{EPC}$ against $\beta$:

$$E_{app}=-\frac{d\ln\mathrm{EPC}}{d\beta}.$$

Take the logarithm and insert $k_p$:

$$\ln\mathrm{EPC}=\tfrac12\ln k_0-\tfrac12\beta E_p+\tfrac12\ln t-\ln R.$$

Thermal expansion is neglected, so $R$ is constant, and $t$ is held fixed. Only the second term depends on $\beta$, and

$$\boxed{E_{app}=\frac{E_p}{2}}$$

The factor one half comes from the square root. Physically, a faster film also becomes a thicker obstacle to its own growth, so the thickness responds less than proportionally to $k_p$. No atomic barrier has been halved.

**Numbers.** Choose $k_p=0.01$ nm²/s at 560 K, $E_p=0.60$ eV and $t=30$ s. At 560 K,

$$x=\sqrt{0.01\times30}=0.548\ \mathrm{nm},\qquad \mathrm{EPC}=\frac{0.548}{1.704}=0.321\ \mathrm{nm}.$$

| $T$ (K) | $k_p$ (nm²/s) | $x$ (nm) | EPC (nm) |
|---|---|---|---|
| 520 | 0.00384 | 0.340 | 0.199 |
| 560 | 0.01000 | 0.548 | 0.321 |
| 600 | 0.02291 | 0.829 | 0.486 |

Between the outer temperatures $\beta$ changes by 2.9755 eV⁻¹ and the EPC by a factor of 2.442, so $E_{app}=\ln(2.442)/2.9755=0.300$ eV. For $k_p$ the same operation gives $\ln(5.961)/2.9755=0.600$ eV.

## Where the parabola comes from

The parabolic law was assumed. Its origin shows what $E_p$ contains and when the law fails.

Let mobile fluorine have concentration $C_s$ at the outer surface of the fluoride and $C_i$ at the interface with the oxide. Let $D$ be its diffusivity, $k$ the rate constant of the interface reaction, and $N$ the number of bound fluorine atoms per volume of fluoride. Escape of water is assumed not to limit growth. If the concentration profile adjusts quickly compared with growth, it is a straight line, and the diffusion flux equals the reaction flux:

$$J=\frac{D(C_s-C_i)}{x}=kC_i.$$

Solve the second equality for $C_i$. Multiplication by $x$ gives $DC_s=(D+kx)C_i$, hence

$$J=\frac{kDC_s}{D+kx}=\frac{DC_s}{x+D/k}.$$

Each new volume of fluoride binds $N$ fluorine atoms per unit volume, so $N\,dx/dt=J$. Multiplying numerator and denominator by 2,

$$\frac{dx}{dt}=\frac{k_p}{2x+A},\qquad k_p=\frac{2DC_s}{N},\qquad A=\frac{2D}{k}.$$

Separate the variables and integrate from a starting thickness $x_0$:

$$\int_{x_0}^{x}(2x'+A)\,dx'=k_pt,$$

$$(x^2+Ax)-(x_0^2+Ax_0)=k_pt.\qquad(1)$$

With $x_0=0$ and $x\gg A$ this is $x^2=k_pt$. With $x_0=0$ and $x\ll A$ it is $x=k_lt$, where

$$k_l=\frac{k_p}{A}=\frac{kC_s}{N}.$$

The diffusivity has cancelled from $k_l$, as it should when the interface reaction is the bottleneck.

**What is inside $E_p$.** Let the dissolved concentration be proportional to pressure $p$, with $C_s=S_0\,p\,e^{-\beta H_s}$, where $H_s$ is the enthalpy of solution, and let $D=D_0e^{-\beta E_D}$. The exponents in the product $DC_s$ add:

$$E_p=E_D+H_s.$$

In the example $E_D=0.90$ eV and $H_s=-0.30$ eV, so $E_p=0.60$ eV. Heating speeds up diffusion but lowers the amount dissolved. Since $k_p\propto p$, the parabolic law also gives $\mathrm{EPC}\propto\sqrt p$ at fixed temperature and time.

**Is the straight profile good enough?** Take $C_s/N=0.01$ at 560 K. This is a chosen and deliberately large value: with $E_D=0.90$ eV it implies a prefactor $D_0\approx6\times10^7$ nm²/s, far below a simple hopping estimate of about $10^{11}$ nm²/s. A smaller $C_s/N$ at the same $k_p$ makes the straight profile more accurate. With $C_s/N=0.01$, $D=k_p/(2\times0.01)=0.5$ nm²/s. The profile adjusts in a time of order $x^2/D=0.3/0.5=0.6$ s, short compared with the exposure of 30 s. A numerical solution of the time-dependent diffusion equation with a moving interface, started from a film of 0.02 nm, gives $x=0.5472$ nm at 560 K, against $\sqrt{0.3+0.02^2}=0.5481$ nm from the parabolic law with the same start. From 520 K to 600 K its apparent energy is 0.300 eV. Doubling the pressure multiplies the thickness by 1.411, close to $\sqrt2=1.414$. The starting film affects the last digits: the exact solution for growth from zero gives 0.5468 nm against $\sqrt{0.3}=0.5477$ nm, 0.3005 eV and 1.412. The straight profile is thus good to about 0.2% in thickness at 560 K; the error grows with $C_s/N$ and is about 0.3% at 520 K or at doubled pressure. With a slow interface reaction, $A=0.5$ nm, the left side of (1) comes out as 0.9997 times $k_pt$ when the whole arriving flux is counted as bound, and 0.997 times $k_pt$ when the mobile fluorine that fills the new volume is counted as well.

## A film that does not start from zero, or reacts slowly

Two departures can now be treated together. The first contact with the gas may form a layer $x_0$ almost at once, and the interface reaction may not be negligible. Take $x_0$ to be independent of temperature and still removed completely in each cycle. Then $\mathrm{EPC}=x/R$ remains true, and we need $-d\ln x/d\beta$ from (1).

Let $E_l$ be the activation energy of $k_l$. Because $A=k_p/k_l$, its temperature dependence has energy $E_p-E_l$. The derivatives are

$$\frac{dx}{d\beta}=-xE_{app},\qquad \frac{dk_p}{d\beta}=-k_pE_p,\qquad \frac{dA}{d\beta}=-A(E_p-E_l).$$

Differentiate (1) at fixed $t$ and $x_0$:

$$(2x+A)\frac{dx}{d\beta}+(x-x_0)\frac{dA}{d\beta}=t\frac{dk_p}{d\beta}.$$

Insert the derivatives and change all signs:

$$(2x+A)xE_{app}+(x-x_0)A(E_p-E_l)=k_pt\,E_p.$$

Equation (1) factorizes as $k_pt=(x-x_0)(x+x_0+A)$. Use this on the right and move the second term across:

$$(2x+A)xE_{app}=(x-x_0)\left[(x+x_0+A)E_p-AE_p+AE_l\right].$$

The terms $AE_p$ cancel, which leaves

$$E_{app}=\frac{(x-x_0)\left[(x+x_0)E_p+AE_l\right]}{x(2x+A)}.\qquad(2)$$

**Limit 1: no initial layer.** For $x_0=0$,

$$E_{app}=\frac{xE_p+AE_l}{2x+A}.$$

This tends to $E_p/2$ for $x\gg A$ and to $E_l$ for $x\ll A$. A reaction-limited film shows its full activation energy, because its thickness is proportional to the rate constant. That energy is $E_l$, and since $k_l=kC_s/N$ it is the reaction barrier plus $H_s$, not the barrier alone. With $E_l=0.90$ eV (a barrier of 1.20 eV) and $A=20$ nm at 560 K, the numerical slope is 0.899 eV. The film is then only 0.015 nm thick, so this case illustrates the limit of the formula and is not a realistic continuum film.

The shift from the half is $E_{app}-E_p/2=A(E_l-E_p/2)/(2x+A)$, so its sign is that of $E_l-E_p/2$. With $E_l=0.90$ eV a small $A$ already matters. For $A=0.05$ nm, (1) gives

$$x=-0.025+\sqrt{0.025^2+0.3}=0.523\ \mathrm{nm},$$

$$E_{app}=\frac{0.523(0.60)+0.05(0.90)}{2(0.523)+0.05}=0.327\ \mathrm{eV}.$$

**Limit 2: an initial layer but fast reaction.** For $A=0$,

$$E_{app}=\frac{E_p}{2}\,\frac{x^2-x_0^2}{x^2}=\frac{E_p}{2}\left(1-\frac{x_0^2}{x^2}\right).$$

The part of the film that forms at once does not respond to temperature and dilutes the slope. As an estimate of one fluoride monolayer, take the cube root of the volume per AlF₃ unit, $x_0=0.364$ nm. At 560 K, $x^2=0.132+0.300=0.432$ nm², so $x=0.657$ nm and

$$E_{app}=0.30\times\frac{0.300}{0.432}=0.208\ \mathrm{eV}.$$

This is 31% below the ideal half. The sign depends on the layer being cut from the oxide and removed in each cycle. If a layer $x_0$ consumes no oxide in the cycle, because it is never removed or is built from aluminium supplied by the second gas, then $\mathrm{EPC}=(x-x_0)/R$. Differentiating $x^2=x_0^2+k_pt$ gives $E_{app}=\tfrac{E_p}{2}(1+x_0/x)$, which is 0.47 eV for a monolayer. Below, the layer is again taken from the oxide. The Arrhenius plot is also curved: the local slope is 0.140 eV at 520 K and 0.252 eV at 600 K, since the hotter film is thicker and the initial layer is a smaller part of it. When both this layer and $A=0.05$ nm are present, the local value at 560 K is 0.212 eV, and a straight line fitted to five equally spaced temperatures from 520 K to 600 K has a slope of 0.205 eV. Doubling that fitted slope would give 0.41 eV instead of 0.60 eV.

The correction shrinks with exposure. For it to be 10% of $E_p/2$, we need $x_0^2/x^2=0.1$, so $x^2=10x_0^2$ and $k_pt=9x_0^2$. At 560 K this means

$$t=\frac{9x_0^2}{k_p}=119\ \mathrm{s},\qquad x=1.15\ \mathrm{nm},\qquad E_{app}=0.270\ \mathrm{eV}.$$

## Removal that leaves something behind

Return to $A=0$ without an initial fast layer, and let some fluoride survive each removal step. The next exposure then starts from this residue.

**A fraction $f$ remains.** Let $x_n$ be the thickness before removal in cycle $n$. Since growth adds $k_pt$ to the square of the thickness,

$$x_{n+1}^2=f^2x_n^2+k_pt.$$

As $f^2<1$, the sequence converges to $x^2=k_pt/(1-f^2)$. In the steady cycle the fluoride removed equals the fluoride grown, and it is $(1-f)x$:

$$\mathrm{EPC}=\frac{1-f}{R}\sqrt{\frac{k_pt}{(1-f)(1+f)}}=\frac1R\sqrt{k_pt\,\frac{1-f}{1+f}}.$$

If $f$ does not depend on temperature, it changes the height of the Arrhenius line but not its slope. For $f=0.10$ at 560 K, the EPC falls from 0.321 to 0.291 nm while $E_{app}$ stays at 0.300 eV. For $A=0$ and no initial layer, complete removal is thus sufficient for the half, but not necessary.

If $f$ varies with temperature, the logarithm contributes

$$-\frac12\frac{d}{d\beta}\left[\ln(1-f)-\ln(1+f)\right]=\frac12\left(\frac1{1-f}+\frac1{1+f}\right)\frac{df}{d\beta},$$

and the bracket equals $2/(1-f^2)$. Hence

$$E_{app}=\frac{E_p}{2}+\frac{1}{1-f^2}\frac{df}{d\beta}.$$

Suppose that $f=0.10$ at 560 K and that it grows on cooling as $e^{\beta E_f}$ with $E_f=0.50$ eV. Then $df/d\beta=fE_f=0.05$ eV, and $E_{app}=0.300+0.05/0.99=0.351$ eV. Cleaner removal at high temperature steepens the plot. The value is local: the same formula gives 0.417 eV at 520 K and 0.325 eV at 600 K.

**Removal can take at most a thickness $r$.** If $r\ge\sqrt{k_pt}$, a film grown on bare oxide is removed completely and the half holds. If $r<\sqrt{k_pt}$, a residue $x_r$ builds up until one exposure adds just what one removal takes:

$$\sqrt{x_r^2+k_pt}-x_r=r.$$

Move $x_r$ to the right and square. The terms $x_r^2$ cancel, leaving $k_pt=2rx_r+r^2$, so

$$x_r=\frac{k_pt-r^2}{2r},\qquad \mathrm{EPC}=\frac rR.$$

The constant $k_p$ has disappeared from the EPC. The slope now belongs to removal, and neither $E_p$ nor its half can be read from it. With $r=0.30$ nm at 560 K and a removal energy of 0.45 eV, the residue settles at $(0.30-0.09)/0.60=0.35$ nm. Simulated cycles give an EPC of 0.176 nm and $E_{app}=0.450$ eV once the residue is steady. Starting from bare oxide, the oxide consumed per cycle comes within 1% of $r/R$ after 7 cycles for a 30 s exposure and after 25 cycles for 120 s; until then it still depends on $k_p$ and $t$.

## A prefactor that depends on temperature

If $k_p\propto T^me^{-\beta E_p}$, then $\ln\mathrm{EPC}$ contains $\tfrac m2\ln T$. Since $T=1/(k_B\beta)$, we have $d\ln T/d\beta=-1/\beta=-k_BT$, and

$$E_{app}=\frac{E_p}{2}+\frac m2k_BT.$$

The shift has the sign of $m$. For $m=1$, chosen only as an illustration, it is 0.024 eV at 560 K. It is smaller than the monolayer effect but comparable with that of the reaction length $A=0.05$ nm.

## Getting $E_p$ without trusting the half

At one temperature, a single exposure time cannot separate the initial layer from parabolic growth. Two times can. With complete removal and $A=0$, write $x^2=x_0^2+k_pt$ for exposures $t_1$ and $t_2$ at the same temperature and pressure, divide by $R^2$, and subtract:

$$\mathrm{EPC}(t_2)^2-\mathrm{EPC}(t_1)^2=\frac{k_p(t_2-t_1)}{R^2}.$$

The initial layer has cancelled. The right side is proportional to $k_p$ itself, so its Arrhenius slope is the full $E_p$. For $t_1=30$ s, $t_2=60$ s and the monolayer included, the slope at 560 K is 0.600 eV, although the EPC at 30 s alone has a slope of 0.208 eV. A prefactor $T^m$ is not removed: the slope becomes $E_p+mk_BT$, or 0.648 eV for $m=1$. A layer that consumes no oxide does not cancel either; for a monolayer of that kind the slope is 0.81 eV. The subtraction also magnifies measurement error. Independent errors of 0.005 nm in each EPC at five temperatures scatter the fitted slope of the difference by about 0.04 eV, against 0.006 eV for the EPC itself.

A third exposure time tests part of the premise: under these conditions $\mathrm{EPC}^2$ is a straight line in $t$. The straight line is necessary but not sufficient. A residue fraction gives $\mathrm{EPC}^2=k_pt(1-f)/[(1+f)R^2]$, also exactly linear in $t$, and the difference then has slope $E_p+\frac{2}{1-f^2}\frac{df}{d\beta}$, which is 0.70 eV for the varying $f$ above. With the monolayer and $A=0.05$ nm, the increments from 30 to 60 s and from 60 to 90 s differ by only 0.6%, while the slope of the difference is 0.617 eV. Complete removal has to be established separately. Reaction-limited growth from bare oxide would instead make the EPC itself proportional to $t$, and removal-limited etching would make it independent of $t$ once the residue has become steady.

## Beside the real process

The example is modelled on thermal etching of alumina with HF and a ligand-exchange reagent such as trimethylaluminium, which works at roughly 520 to 600 K; at lower temperature the same two gases are reported to deposit AlF₃, a competing process that the model leaves out. Its etch per cycle is of the order of 0.01 to 0.1 nm, depending on temperature and exposure. The 0.32 nm per cycle found here at 560 K is larger. It follows from a long exposure and a chosen $k_p$, and the energies are likewise chosen rather than measured. Gas supply to an open, flat surface is no obstacle in the model: at 1 Torr and 560 K about $3.3\times10^6$ HF molecules strike each nm² per second, while the mean uptake is $62.4\times0.548/30=1.14$ fluorine atoms per nm² per second. Deep, narrow features would need a separate estimate. The weakest assumption is a continuum film growing from zero, because 0.55 nm is only about one and a half monolayers. Within the model, a monolayer formed instantly from the oxide moves the slope from 0.30 to 0.21 eV; thinner films would be affected more. Fluoride formed from aluminium that trimethylaluminium leaves on the surface consumes no oxide and would, in the same model, shift the slope upward instead. That monolayer alone already amounts to $0.364/1.704=0.21$ nm per cycle. An EPC of 0.01 to 0.1 nm corresponds to 0.05 to 0.5 monolayer of fluoride, where neither the continuum film nor a full instant layer applies, so the slopes derived here do not carry over to such data. A residue fraction that grows on cooling pushes the other way, to 0.35 eV in the example above, while removal limited to a thickness $r$ imposes its own energy, which may lie above or below $E_p/2$. Because shifts of either sign occur and can partly offset each other, a measured slope near $E_p/2$ does not by itself prove that the ideal case applies. The main values used here are collected in the numerical output below.

## Computed results

```
Chosen kp at 560 K: 0.01 nm^2/s; exposure 30 s
Chosen Ep 0.60 eV = diffusion 0.90 + solution -0.30 eV
Densities: oxide 3.0, fluoride 2.9 g/cm^3
Molar masses: Al2O3 101.96, AlF3 83.98 g/mol
Volume ratio R: 1.704
Bound fluorine N: 62.4 per nm^3
T 520 K: kp 0.00384 nm^2/s, x 0.340 nm, EPC 0.199 nm
T 560 K: kp 0.01000 nm^2/s, x 0.548 nm, EPC 0.321 nm
T 600 K: kp 0.02291 nm^2/s, x 0.829 nm, EPC 0.486 nm
kp ratio 600 K/520 K: 5.961
EPC ratio 600 K/520 K: 2.442
1/(kB T) difference 520 K to 600 K: 2.9755 1/eV
Apparent energy, simulated complete removal: 0.3000 eV
Arrhenius fit of ideal EPC, 520-600 K: 0.3000 eV
Full diffusion simulation: starting film 0.02 nm
Full diffusion simulation: x at 560 K 0.5472 nm
Full diffusion simulation: apparent energy 0.3000 eV
Chosen mobile/bound fluorine at surface, 560 K: 0.01
Full diffusion: EPC factor for doubled pressure 1.4114
Full diffusion, A 0.5 nm: rise of x^2+A*x over kp*t 0.9997
Neglected effects, local apparent energy at 560 K:
  fast monolayer x0 0.364 nm: 0.2082 eV, x 0.657 nm
  same monolayer at 520 K: 0.1397 eV
  same monolayer at 600 K: 0.2516 eV
  reaction length A 0.05 nm, El 0.90 eV: 0.3274 eV
  monolayer and reaction together: 0.2121 eV
  Arrhenius fit with both, 520-600 K: 0.2049 eV
  reaction-limited case A 20 nm: 0.8991 eV
  prefactor proportional to T: 0.3241 eV
  constant residue fraction 0.10: 0.3000 eV, EPC 0.291 nm
  residue fraction varying with energy 0.50 eV: 0.3505 eV
  removal limited to 0.30 nm, energy 0.45 eV: 0.4500 eV
  EPC in that removal-limited case: 0.176 nm
Exposure for 10% monolayer correction at 560 K: 119 s
  film 1.150 nm, apparent energy 0.2700 eV
Energy of EPC^2 difference, 60 s minus 30 s, with x0: 0.6000 eV
HF arrival at 1 Torr, 560 K: 3.32e+06 per nm^2 s
Mean fluorine uptake at 560 K: 1.14 per nm^2 s
```
